**Isotherm of an intact precursor that blocks several sites**

The program tests the mean-field law \(Kp=\theta/(1-\theta)^n\), where \(p\) is pressure, \(\theta\) the fraction of blocked sites, \(n\) the number of sites blocked per molecule and \(K\) the low-pressure constant. It asserts that exact finite sums, in which any \(n\) sites may form a footprint, approach this law as the surface grows. With a mean-field lateral attraction, they approach the same expression for \(Kp\) times \(e^{-a\theta}\), where \(a\) is the attraction energy at full coverage divided by \(kT\). Explicit enumeration on a small torus checks the exact balance between adsorbed molecules and vacant placements, and also the transfer matrix used for rigid 2 by 2 footprints. Further assertions cover the gas flux, the steady state and relaxation rate, the slope of the isotherm and its limits at low and high pressure. For illustrative titanium tetrachloride parameters at 400 K and 1 Torr, the output gives a mean-field coverage of 0.63, against 0.97 for a one-site molecule with the same \(K\). Rigid squares reach 0.77, and at a coverage of 0.8 mean field overestimates their pressure about tenfold on a wide surface (the 14-site-wide strip in the program gives 10.9). The output also shows how lateral attraction and a change in binding energy shift the coverage.

## Verification by program

```python
# Result under test: K*p = theta/(1-theta)^n for intact molecules that each
# block n sites, when vacancies on different sites are independent.
# theta: fraction of blocked sites; p: pressure; K: low-pressure constant.
# activity: statistical weight of one adsorbed molecule in one placement.
# For a rigid 2 by 2 footprint there is one placement per site and
# K*p = 4*activity, also when vacancies are correlated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gammaln


def isotherm_pressure(theta, n):
    """Dimensionless pressure K*p in mean field."""
    return theta / (1 - theta)**n


def isotherm_coverage(scaled_pressure, n, attraction=0.0):
    """Mean-field coverage; attraction is E_lat/kT at full coverage."""
    def balance(theta):
        return theta - scaled_pressure * (1 - theta)**n * np.exp(attraction * theta)
    return brentq(balance, 0, 1, xtol=1e-14)


def unrestricted_coverage(scaled_pressure, n, sites, attraction=0.0):
    """Exact finite sum when any n sites may form a footprint."""
    number = np.arange(sites // n + 1)
    log_placements = gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
    log_activity = np.log(scaled_pressure * sites / n) - log_placements
    log_weight = (gammaln(sites + 1) - number * gammaln(n + 1)
                  - gammaln(number + 1) - gammaln(sites - n * number + 1)
                  + number * log_activity
                  + 0.5 * attraction * n * number**2 / sites)
    weight = np.exp(log_weight - log_weight.max())
    return n * np.sum(number * weight) / (sites * np.sum(weight))


# Finite sums approach the isotherm as the number of sites grows.
for n_test in (2, 3, 4):
    for scaled in (0.3, 30.0):
        for attraction in (0.0, 1.4):
            law = isotherm_coverage(scaled, n_test, attraction)
            error_small = abs(unrestricted_coverage(scaled, n_test, 4000, attraction) - law)
            error_large = abs(unrestricted_coverage(scaled, n_test, 40000, attraction) - law)
            assert error_small < 2e-3
            assert error_large < error_small / 5
assert abs(unrestricted_coverage(3.0, 1, 500) - isotherm_coverage(3.0, 1)) < 1e-9


# Rigid 2 by 2 footprints: explicit arrangements on a small torus.
def square_masks(width, height):
    masks = []
    for y in range(height):
        for x in range(width):
            cells = [((x + dx) % width) + width * ((y + dy) % height)
                     for dx in (0, 1) for dy in (0, 1)]
            masks.append(sum(1 << cell for cell in cells))
    return masks


def arrangements(masks, first=0, occupied=0, number=0):
    yield occupied, number
    for index in range(first, len(masks)):
        if not occupied & masks[index]:
            yield from arrangements(masks, index + 1,
                                    occupied | masks[index], number + 1)


def row_model(width):
    """Allowed rows of lower-left corners and compatibility of rows."""
    full = (1 << width) - 1
    codes = np.arange(1 << width)
    left = ((codes << 1) | (codes >> (width - 1))) & full
    right = (codes >> 1) | ((codes & 1) << (width - 1))
    allowed = (codes & left) == 0
    rows = codes[allowed]
    blocked = (codes | left | right)[allowed]
    compatible = (blocked[:, None] & rows[None, :]) == 0
    counts = np.array([bin(int(row)).count("1") for row in rows])
    return compatible, counts


def transfer_matrix(activity, model):
    compatible, counts = model
    root_weight = activity**(counts / 2)
    return compatible * np.outer(root_weight, root_weight)


torus_masks = square_masks(4, 6)
torus_list = list(arrangements(torus_masks))
torus_model = row_model(4)
for activity in (0.2, 2.0, 20.0):
    total = mean_number = mean_vacant = 0.0
    for occupied, number in torus_list:
        weight = activity**number
        total += weight
        mean_number += weight * number
        mean_vacant += weight * sum(not occupied & mask for mask in torus_masks)
    assert abs(mean_number / (activity * mean_vacant) - 1) < 1e-10
    matrix = transfer_matrix(activity, torus_model)
    trace = np.trace(np.linalg.matrix_power(matrix, 6))
    assert abs(trace / total - 1) < 1e-10

models = {width: row_model(width) for width in (12, 14)}


def lattice_coverage(activity, width):
    """Coverage of an infinitely long periodic strip of rigid squares."""
    matrix = transfer_matrix(activity, models[width])
    last = len(matrix) - 1
    vector = eigh(matrix, subset_by_index=[last, last])[1][:, 0]
    return 4 * np.sum(vector**2 * models[width][1]) / width


def lattice_pressure(theta, width):
    """K*p of the strip at the given coverage."""
    root = brentq(lambda log_z: lattice_coverage(np.exp(log_z), width) - theta,
                  -6, 7, xtol=1e-7)
    return 4 * np.exp(root)


# Excluded placements and shared sites, counted on a torus without wrap overlap.
count_masks = square_masks(8, 8)
shared = [bin(count_masks[0] & mask).count("1") for mask in count_masks]
excluded = sum(value > 0 for value in shared)
shared_sum = sum(shared)
assert shared_sum == 4**2 and excluded < shared_sum
dilute_activity = 1e-4
dilute_theta = lattice_coverage(dilute_activity, 12)
dilute_slope = np.log(4 * dilute_activity / dilute_theta) / dilute_theta
assert abs(dilute_slope - excluded / 4) < 5e-3

# Example inputs: illustrative values for intact TiCl4 on a Cl-terminated surface.
# The attempt frequency with unit sticking assumes nearly free sliding and rotation;
# hindered motion can lower K, and with it the coverage, by a large factor.
n = 4
temperature = 400.0
pressure_torr = 1.0
site_area_nm2 = 0.10
binding_ev = 0.70
attempt = 1e13
sticking = 1.0
lateral_ev = 0.05
binding_shift_ev = 0.05
saturation_torr = 600.0
molar_mass = 47.867 + 4 * 35.45
mass = molar_mass * const.atomic_mass
thermal = const.k * temperature
thermal_ev = thermal / const.e
torr = const.torr
site_area = site_area_nm2 * 1e-18

flux = pressure_torr * torr / np.sqrt(2 * np.pi * mass * thermal)
speed_scale = np.sqrt(thermal / mass)
flux_integral = quad(lambda u: u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_quadrature = pressure_torr * torr / thermal * speed_scale * flux_integral
assert abs(flux_quadrature / flux - 1) < 1e-8

desorption = attempt * np.exp(-binding_ev / thermal_ev)
K = n * site_area * sticking * torr / (
    desorption * np.sqrt(2 * np.pi * mass * thermal))
theta = isotherm_coverage(K * pressure_torr, n)
theta_single = isotherm_coverage(K * pressure_torr, 1)
response_factor = 1 + n * theta / (1 - theta)
response_time = 1 / (desorption * response_factor)


# Time integration from an empty surface, with the separately computed flux.
def coverage_rate(time, state):
    gain = n * site_area * sticking * flux_quadrature * (1 - state[0])**n
    return [gain - desorption * state[0]]


times = np.array([1.0, 1.3, 10.0]) / desorption
solution = solve_ivp(coverage_rate, (0, times[-1]), [0.0], method="DOP853",
                     t_eval=times, rtol=1e-11, atol=1e-13)
assert solution.success
final_theta = solution.y[0, -1]
assert abs(final_theta - theta) < 1e-8
gaps = final_theta - solution.y[0, :2]
observed_rate = np.log(gaps[0] / gaps[1]) / (times[1] - times[0])
assert abs(observed_rate * response_time - 1) < 0.01

# Slope and limiting laws of the isotherm.
step = 1e-5
log_slope = (np.log(isotherm_pressure(theta * np.exp(step), n))
             - np.log(isotherm_pressure(theta * np.exp(-step), n))) / (2 * step)
assert abs(log_slope / response_factor - 1) < 1e-7
assert abs(isotherm_coverage(1e-6, n) / 1e-6 - 1) < 1e-5
for n_test in (2, 4):
    vacancy = 1 - isotherm_coverage(1e12, n_test)
    assert abs(vacancy * 1e12**(1 / n_test) - 1) < 1e-3

print(f"Molar mass: {molar_mass:.2f} g/mol")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal_ev:.5f} eV")
print(f"Blocked sites per molecule n: {n}")
print(f"Site area: {site_area_nm2:.2f} nm2")
print(f"Binding energy: {binding_ev:.2f} eV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Empty-surface sticking: {sticking:.1f}")
print(f"Gas pressure: {pressure_torr:.1f} Torr")
print(f"Impinging flux: {flux * 1e-18:.3e} 1/(nm2 s)")
print(f"Desorption constant: {desorption:.3e} 1/s")
print(f"K: {K:.2f} 1/Torr")
print(f"Mean-field coverage: {theta:.4f}")
print(f"Coverage for n=1, same K: {theta_single:.4f}")
print(f"Molecular density: {theta / (n * site_area_nm2):.3f} 1/nm2")
print(f"Molecular density: {theta / (n * site_area_nm2) * 1e14:.3e} 1/cm2")
print(f"d ln p / d ln theta: {response_factor:.3f}")
print(f"Response time: {response_time * 1e6:.2f} us")

for target in (0.2, 0.5, 0.8):
    mean_field = isotherm_pressure(target, n)
    narrow = lattice_pressure(target, 12)
    wide = lattice_pressure(target, 14)
    # Finite strip width limits the agreement most strongly at high coverage.
    assert abs(narrow / wide - 1) < 0.05
    assert mean_field > wide
    print(f"theta={target:.1f}, mean-field p: {mean_field / K:.4g} Torr")
    print(f"  n=1 p, same K: {isotherm_pressure(target, 1) / K:.4g} Torr")
    print(f"  rigid-square p: {wide / K:.3g} Torr")
    print(f"  mean-field/rigid p ratio: {mean_field / wide:.2f}")
    print(f"  vacant placements, mean field: {(1 - target)**n:.4f}")
    print(f"  vacant placements, rigid: {target / wide:.4f}")
    print(f"  strip-width change of p: {100 * abs(narrow / wide - 1):.2g} %")

rigid_theta = lattice_coverage(K * pressure_torr / 4, 14)
attraction = lateral_ev / thermal_ev
lateral_theta = isotherm_coverage(K * pressure_torr, n, attraction)
lateral_factor = np.exp(-attraction * 0.5)
binding_factor = np.exp(binding_shift_ev / thermal_ev)
stronger_theta = isotherm_coverage(K * pressure_torr * binding_factor, n)
print(f"Rigid-square coverage at gas pressure: {rigid_theta:.3f}")
print(f"Excluded placements, rigid square: {excluded}")
print(f"Same count with shared sites repeated: {shared_sum}")
print(f"Low-coverage slope of ln(Kp/theta), rigid: {dilute_slope:.3f}")
print(f"Lateral attraction at full coverage: {lateral_ev:.2f} eV")
print(f"Coverage with attraction: {lateral_theta:.4f}")
print(f"Pressure factor at theta=0.5: {lateral_factor:.3f}")
print(f"Binding-energy increase: {binding_shift_ev:.2f} eV")
print(f"Factor in K from that increase: {binding_factor:.2f}")
print(f"Coverage with stronger binding: {stronger_theta:.4f}")
print(f"Rough saturation pressure: {saturation_torr:.0f} Torr")
print(f"Gas/saturation pressure: {pressure_torr / saturation_torr:.5f}")
high_ratio = isotherm_pressure(0.8, n) / K / saturation_torr
print(f"Same ratio at mean-field theta=0.8: {high_ratio:.4f}")
print("done: every assertion held")
```

Output:

```
Molar mass: 189.67 g/mol
Temperature: 400 K
Thermal energy kT: 0.03447 eV
Blocked sites per molecule n: 4
Site area: 0.10 nm2
Binding energy: 0.70 eV
Attempt frequency: 1.0e+13 1/s
Empty-surface sticking: 1.0
Gas pressure: 1.0 Torr
Impinging flux: 1.275e+06 1/(nm2 s)
Desorption constant: 1.515e+04 1/s
K: 33.67 1/Torr
Mean-field coverage: 0.6301
Coverage for n=1, same K: 0.9712
Molecular density: 1.575 1/nm2
Molecular density: 1.575e+14 1/cm2
d ln p / d ln theta: 7.815
Response time: 8.45 us
theta=0.2, mean-field p: 0.0145 Torr
  n=1 p, same K: 0.007424 Torr
  rigid-square p: 0.01 Torr
  mean-field/rigid p ratio: 1.45
  vacant placements, mean field: 0.4096
  vacant placements, rigid: 0.5936
  strip-width change of p: 1.2e-07 %
theta=0.5, mean-field p: 0.2376 Torr
  n=1 p, same K: 0.0297 Torr
  rigid-square p: 0.0833 Torr
  mean-field/rigid p ratio: 2.85
  vacant placements, mean field: 0.0625
  vacant placements, rigid: 0.1782
  strip-width change of p: 0.016 %
theta=0.8, mean-field p: 14.85 Torr
  n=1 p, same K: 0.1188 Torr
  rigid-square p: 1.36 Torr
  mean-field/rigid p ratio: 10.90
  vacant placements, mean field: 0.0016
  vacant placements, rigid: 0.0174
  strip-width change of p: 3.6 %
Rigid-square coverage at gas pressure: 0.774
Excluded placements, rigid square: 9
Same count with shared sites repeated: 16
Low-coverage slope of ln(Kp/theta), rigid: 2.251
Lateral attraction at full coverage: 0.05 eV
Coverage with attraction: 0.7054
Pressure factor at theta=0.5: 0.484
Binding-energy increase: 0.05 eV
Factor in K from that increase: 4.27
Coverage with stronger binding: 0.7327
Rough saturation pressure: 600 Torr
Gas/saturation pressure: 0.00167
Same ratio at mean-field theta=0.8: 0.0247
done: every assertion held
```
